# Bulk charge in a high-k film and the flat-band intercept error

## 1. Two films with bulk charge alone

Take a planar capacitor: a metal gate at $x=0$, one insulating film of permittivity $\varepsilon$ and thickness $t$, and silicon beyond $x=t$. Let the film contain a uniform charge density $\rho$ and no other charge.

At flat band the electric field in the silicon is zero. A thin slice of film charge, $\rho\,dx$ per unit area at position $x$, must then send all its flux to the gate. Between slice and gate the field has magnitude $\rho\,dx/\varepsilon$, and it acts over the distance $x$. For positive charge the slice lies at a higher potential than the gate, so the gate potential relative to the silicon changes by $-\rho x\,dx/\varepsilon$. Adding all slices gives

$$-\frac{\rho}{\varepsilon}\int_0^t x\,dx=-\frac{\rho t^2}{2\varepsilon}.$$

One factor of $t$ counts the charge and the other measures its mean distance from the gate, $t/2$. Doubling the thickness doubles both.

Write $c=\rho/(2\varepsilon)$ and let $V_0$ be the flat-band voltage without charge. Two films, $t_1$ and $t_2$, have flat-band voltages $V_0-ct_1^2$ and $V_0-ct_2^2$. The line through these points has slope

$$-c\,\frac{t_2^2-t_1^2}{t_2-t_1}=-c(t_1+t_2),$$

and its value at $t=0$ is

$$V_0-ct_1^2+c(t_1+t_2)t_1=V_0+ct_1t_2 .$$

The extrapolation misses $V_0$ by $ct_1t_2$. The error vanishes if one thickness is zero, because the line then passes through the true intercept. For two films of nearly equal thickness $m$ it tends to $cm^2$, the intercept error of the tangent to the parabola at $m$.

## 2. Adding interface charge and the contact term

Now add a sheet charge $Q_f$ per unit area at the silicon interface. Let $\psi$ be the electrostatic potential and $D=-\varepsilon\,d\psi/dx$ the displacement, positive towards the silicon. Gauss's law across the sheet reads

$$D_{\rm Si}-D(t^-)=Q_f .$$

Flat band means $D_{\rm Si}=0$, hence $D(t^-)=-Q_f$. Inside the film $dD/dx=\rho$. Integrating from $x$ to $t^-$ gives $D(t^-)-D(x)=\rho(t-x)$, so

$$D(x)=-Q_f-\rho(t-x).$$

The potential difference from gate to silicon is

$$\psi(0)-\psi(t)=\int_0^t\frac{D}{\varepsilon}\,dx=-\frac{Q_ft}{\varepsilon}-\frac{\rho t^2}{2\varepsilon}.$$

The applied voltage is a difference of Fermi levels, not of electrostatic potentials. With $q>0$ the elementary charge, the gate Fermi level is $-q\psi(0)-\phi_{\rm eff}$ and that of flat-band silicon is $-q\psi(t)-\phi_{\rm Si}$. Here $\phi_{\rm eff}$ is the effective work function of the gate, which includes any interface dipole that does not depend on thickness. Dividing the difference of the two levels by $-q$ gives

$$V_{FB}(t)=V_0-\frac{Q_f}{\varepsilon}t-\frac{\rho}{2\varepsilon}t^2,\qquad V_0=\frac{\phi_{\rm eff}-\phi_{\rm Si}}{q}.$$

This is quadratic in $t$ when $\rho$, $Q_f$, $\varepsilon$ and $V_0$ are the same for every film in the series and the charge does not follow the bias.

The condition on $\rho$ matters. Suppose instead that each film holds the same total bulk charge per area, $Q_b$, spread uniformly. Then $\rho=Q_b/t$ and the last term becomes $-Q_bt/(2\varepsilon)$. The plot is straight and its intercept is correct. Uniformity within each film is therefore not enough for a quadratic law; the density must also stay fixed from film to film.

## 3. A line through any set of thicknesses

Let the films have thicknesses $t_i$, $i=1,\dots,N$, at least two of them different. Denote an average over the set by $\langle\cdot\rangle$, and define

$$m=\langle t\rangle,\quad u=t-m,\quad \mu_k=\langle u^k\rangle .$$

An unweighted least-squares line $A+Bu$ through data $y$ minimizes $\langle(y-A-Bu)^2\rangle$. Setting the derivatives with respect to $A$ and $B$ to zero, and using $\langle u\rangle=0$, gives

$$A=\langle y\rangle,\qquad B=\frac{\langle uy\rangle}{\mu_2}.$$

Both are linear in $y$, and a straight line is reproduced without error. It is therefore enough to fit $y=t^2=m^2+2mu+u^2$:

$$A=m^2+\mu_2,\qquad B=\frac{2m\mu_2+\mu_3}{\mu_2}=2m+\frac{\mu_3}{\mu_2}.$$

At $t=0$, $u=-m$, so the intercept is

$$A-mB=m^2+\mu_2-2m^2-\frac{m\mu_3}{\mu_2}=-K,$$

$$K=m^2-\mu_2+\frac{m\mu_3}{\mu_2}.$$

In $V_{FB}$ the term $t^2$ carries the factor $-\rho/(2\varepsilon)$. The fitted intercept is thus $V_0+\delta$ with

$$\boxed{\delta=\frac{\rho}{2\varepsilon}K}$$

The fitted slope is

$$-\frac{Q_f}{\varepsilon}-\frac{\rho}{2\varepsilon}\left(2m+\frac{\mu_3}{\mu_2}\right).$$

Read as $-Q_{\rm app}/\varepsilon$, it gives an apparent sheet charge

$$Q_{\rm app}=Q_f+\rho\left(m+\frac{\mu_3}{2\mu_2}\right).$$

The interface charge $Q_f$ does not enter $\delta$, since its contribution is already a straight line.

**The sign of the error.** The two-film result suggests that $K$ is an average of products $t_it_j$. Give each pair the weight $(t_i-t_j)^2$ and average over independent choices of $t$ and $t'$ from the set. The mean weight is $\langle(t-t')^2\rangle=2\mu_2$. The weighted product is

$$\langle(t-t')^2tt'\rangle=2\langle t\rangle\langle t^3\rangle-2\langle t^2\rangle^2 .$$

Insert $\langle t^2\rangle=m^2+\mu_2$ and $\langle t^3\rangle=m^3+3m\mu_2+\mu_3$:

$$2(m^4+3m^2\mu_2+m\mu_3)-2(m^4+2m^2\mu_2+\mu_2^2)=2(m^2\mu_2+m\mu_3-\mu_2^2).$$

Division by $2\mu_2$ returns $K$. Since every product $t_it_j$ is positive for positive thicknesses, $K>0$. Positive bulk charge makes the extrapolated effective work function too high, and negative bulk charge makes it too low, by $q\delta$.

## 4. Equal spacing and a continuous range

Let $N$ films be equally spaced from $m-h$ to $m+h$. By symmetry $\mu_3=0$. The spacing is $2h/(N-1)$, and the variance of the integers $0,\dots,N-1$ is

$$\frac{(N-1)(2N-1)}{6}-\frac{(N-1)^2}{4}=\frac{N^2-1}{12}.$$

Therefore

$$\mu_2=\frac{4h^2}{(N-1)^2}\,\frac{N^2-1}{12}=\frac{h^2(N+1)}{3(N-1)} .$$

For $N=2$ this is $h^2$, and $K=m^2-h^2=t_1t_2$, as in the first section. For $N\to\infty$ it is $h^2/3$. With $m=(t_1+t_2)/2$ and $h=(t_2-t_1)/2$,

$$K=\frac{3(t_1+t_2)^2-(t_2-t_1)^2}{12}=\frac{t_1^2+4t_1t_2+t_2^2}{6}.$$

This is the result for a continuous, evenly weighted range. Even if it starts at $t_1=0$, the error is $ct_2^2/6$: the line no longer has to pass through the point at zero thickness.

At fixed $m$ and $N$, reducing $h$ reduces $\mu_2$ and raises $K$ towards $m^2$. A narrower range makes the data look straighter, but the line then approaches the tangent at $m$. For equally spaced films, the error falls when the range is widened at fixed mean, or when the whole range is moved towards thin films at fixed width. For a set with $\mu_3>0$ the term $m\mu_3/\mu_2$ grows with the width, and widening at fixed mean can raise $K$.

Plotting against the film's equivalent oxide thickness does not help. It is proportional to $t$, so the axis is only rescaled and the intercept is unchanged.

## 5. Numbers for an HfO2-like film

I take a relative permittivity of 20, $\rho/q=2\times10^{18}$ cm$^{-3}$, $Q_f/q=5\times10^{11}$ cm$^{-2}$ and $\phi_{\rm eff}=4.60$ eV. The p-type silicon has $N_A=10^{17}$ cm$^{-3}$ acceptors, all ionized, at 300 K. With electron affinity $\chi=4.05$ eV, gap $E_g=1.12$ eV and effective valence-band density of states $N_v=3\times10^{19}$ cm$^{-3}$, its work function is $\phi_{\rm Si}=\chi+E_g-kT\ln(N_v/N_A)=5.0225$ eV, so

$$V_0=4.6000-5.0225=-0.4225\ \text{V}.$$

The linear coefficient is $-4.524$ mV/nm. The quadratic one follows from the ratio $\rho/(2Q_f)=0.2$ nm$^{-1}$, which gives $-0.9048$ mV/nm$^2$. At 12 nm the two terms contribute $-54.3$ and $-130.3$ mV, and $V_{FB}=-0.6071$ V.

| $t$ (nm) | $V_{FB}$ (V) | data minus line (mV) |
|---:|---:|---:|
| 4 | −0.4551 | −7.24 |
| 6 | −0.4823 | 3.62 |
| 8 | −0.5166 | 7.24 |
| 10 | −0.5583 | 3.62 |
| 12 | −0.6071 | −7.24 |

These voltages were obtained from a finite-volume solution of Poisson's equation with 40 cells per film, the gate potential being adjusted until the silicon field vanished. They agree with the quadratic law within $10^{-9}$ V.

For the five films $m=8$ nm, $\mu_2=8$ nm$^2$ and $\mu_3=0$. Hence $K=64-8=56$ nm$^2$ and

$$\delta=0.9048\times56=50.67\ \text{mV}.$$

The line gives an effective work function of 4.651 eV instead of 4.600 eV. The continuous formula over the same range gives 53.08 mV. The apparent sheet charge is

$$5\times10^{11}+(2\times10^{18})(8\times10^{-7})=2.1\times10^{12}\ \text{cm}^{-2},$$

about four times the true interface charge.

The fit nevertheless has $R^2=0.9875$. For a symmetric set, subtracting the fitted line from $t^2$ leaves $u^2-\mu_2$, so the voltage residual is $-c(u^2-\mu_2)$. Its largest magnitude here is $0.9048\times8=7.24$ mV. The intercept error is $56/8=7$ times larger, a ratio that does not depend on $\rho$. The useful warning is the pattern of the residuals: for positive bulk charge they are negative at both ends and positive in the middle, and for negative bulk charge the signs are reversed.

With five equally spaced films and the same charge density, other ranges give:

- 7–9 nm: 57.45 mV, larger than for 4–12 nm although the mean is the same.
- 2–4 nm: 7.69 mV.
- 10–20 nm: 192.26 mV.

## 6. Is a quadratic fit worth its noise?

A quadratic fit removes $\delta$ within this model, but it amplifies noise. Let each $V_{FB}$ carry independent noise of zero mean and standard deviation $s$, and take a symmetric set with at least three different thicknesses.

For the line, $A$ has variance $s^2/N$ and $B$ has variance $s^2/(N\mu_2)$. They are uncorrelated because $\sum u_i=0$. The variance of the intercept $A-mB$ is

$$\sigma_1^2=\frac{s^2}{N}\left(1+\frac{m^2}{\mu_2}\right).$$

For the quadratic fit, add the function $g=u^2-\mu_2$. It is orthogonal to $1$ and $u$ on the data points, since $\langle g\rangle=0$ and $\langle ug\rangle=\mu_3=0$. The coefficients $A$ and $B$ are therefore unchanged. The coefficient of $g$ has variance $s^2/S$, where

$$S=\sum g_i^2=N(\mu_4-\mu_2^2).$$

At $t=0$, $g=m^2-\mu_2=K$, so

$$\sigma_2^2=\sigma_1^2+\frac{s^2K^2}{S}.$$

The mean-square error of the line is $\sigma_1^2+c^2K^2$. The common factor $K^2$ cancels in the comparison, and the quadratic fit has the smaller mean-square error when

$$\frac{|\rho|}{2\varepsilon}>\frac{s}{\sqrt S}.$$

Take $s=5$ mV. With $\mu_4=108.8$ nm$^4$, $S=5(108.8-64)=224$ nm$^4$. The line has an intercept noise of 6.71 mV and a total rms error of 51.11 mV, nearly all of it bias. The quadratic fit has 19.87 mV. In 40,000 random trials, both noise values were reproduced within 2 percent. The two fits tie at a density of $7.4\times10^{17}$ cm$^{-3}$; below it, for these films and this noise, the biased line is the better estimator in the mean-square sense.

## 7. Where real stacks depart from the model

A relative permittivity near 20 is a reasonable rough value for HfO2, and 4.6 eV is a plausible effective work function for a TiN-like gate. The bulk density is a chosen value: it depends strongly on deposition and annealing, and $\delta$ scales with it. Films of 4–12 nm suit a thickness series but are thicker than the high-k layer of an advanced logic transistor. The assumption most plainly broken in practice is the single layer, because a thin SiO2-like interlayer usually separates HfO2 from silicon.

**Interlayer.** Place $Q_f$ at the silicon/interlayer boundary. The displacement $-Q_f$ then also crosses the interlayer, adding $-Q_ft_{IL}/\varepsilon_{ox}$ to every $V_{FB}$. For 0.7 nm of SiO2 this is $-16.24$ mV. Plotted against high-k thickness, the intercept is then $50.67-16.24=34.4$ mV above $V_0$. The partial cancellation depends on the signs and sizes of the two charges. Plotting against the total equivalent oxide thickness, interlayer included, removes the interlayer term. But zero on that axis lies at a high-k thickness of $-0.7\times20/3.9=-3.6$ nm, so the line is extrapolated further and the error from the bulk charge grows, here to about 103 mV.

**Missing charge near an electrode.** If a layer of width $w$ next to the silicon is neutral, the bulk term becomes

$$-\frac{\rho(t-w)^2}{2\varepsilon}=-\frac{\rho}{2\varepsilon}(t^2-2wt+w^2).$$

The constant part moves the intercept by $-0.90$ mV for $w=1$ nm. With equal neutral layers at both electrodes, and $t>2w$, the bracket becomes $(t-w)^2-w^2=t^2-2wt$, and the intercept does not move.

**Charge that responds to bias.** Suppose the tunnelling rate to an electrode at distance $d$ is $e^{-2\kappa d}/\tau_0$, with $\kappa=\sqrt{2m^*E}/\hbar$. In a time $\tau$ the exchange reaches $d=\ln(\tau/\tau_0)/(2\kappa)$. For depth $E=1.5$ eV, mass $m^*=0.2\,m_e$, $\tau_0=10^{-13}$ s and $\tau=1$ s, this is 5.3 nm. Every trap in the films up to 10 nm is then within reach of an electrode. For traps within reach, a fixed charge requires levels that stay on one side of the relevant Fermi level throughout the measurement. The potential drop across the thickest film is already 185 mV at flat band, and it changes during the voltage sweep. If levels do cross, $\rho$ is no longer a constant and the formula for $\delta$ does not apply.

**Discrete charges.** The mean spacing $(\rho/q)^{-1/3}$ is 7.9 nm, comparable with the film thickness, so the silicon surface potential varies laterally. For an estimate, give film and silicon equal permittivity and include the image charge in the gate. A charge at $x$ then produces, at lateral distance $r$ on the silicon surface,

$$\varphi=\frac{q}{4\pi\varepsilon}\left[\frac1{\sqrt{r^2+(t-x)^2}}-\frac1{\sqrt{r^2+(t+x)^2}}\right].$$

The integral of $r$ times the squared bracket over all $r$ is $-\ln(1-x^2/t^2)$. Over depth, with $z=x/t$, $-\int_0^1\ln(1-z^2)\,dz=1+(1-2\ln2)=2-2\ln2$. For independently placed charges the variances add:

$$\sigma^2=\frac{\rho}{q}\left(\frac{q}{4\pi\varepsilon}\right)^2 2\pi t\,(2-2\ln2).$$

At 8 nm, $\sigma=17.9$ mV. If the local hole density follows $e^{-q\psi/kT}$ and flat band is taken to mean that its average at the silicon surface equals the doping, expansion to second order requires a mean potential $q\sigma^2/(2kT)=6.2$ mV. With this criterion and at this order, the shift from the bulk charges is proportional to $t$ and enters the slope, not the intercept. The estimate is rough. It ignores screening by the silicon, and close to the surface a single charge gives a potential above $kT/q$, so higher orders matter: they lower the shift at 8 nm to about 4.4 mV and make it slightly nonlinear in $t$. The interface charges are discrete too, and their shift is not linear in $t$ either. In the same unscreened picture, the bulk and interface contributions partly cancel in the intercept of the five-film line, and together they raise it by about 2 mV. These figures depend on the surface criterion. The fluctuations decay into the silicon, so the condition of zero mean $D_{\rm Si}$ used in Section 2 gives smaller shifts. With a silicon permittivity of 11.7 and linear Debye screening, the second-order bulk shift at 8 nm is then about 1.2 mV and is not proportional to $t$, and bulk and interface charges together raise the intercept by about 0.4 mV.

**Calibration errors.** If every thickness is read 0.3 nm too high, the line moves sideways and its intercept rises by $19.000\times0.3=5.70$ mV. Doubling the doping raises $\phi_{\rm Si}$ by 17.9 meV; warming by 10 K lowers it by 6.2 meV with band edges held fixed and $N_v\propto T^{3/2}$. Either change, if overlooked, passes directly into $\phi_{\rm eff}$. Hole degeneracy changes $\phi_{\rm Si}$ by only 0.03 meV. Incomplete ionization, neglected here, matters more: for an acceptor level 45 meV above the valence band, with degeneracy factor 4, it lowers $\phi_{\rm Si}$ by about 2 meV.

**Breakdown.** The largest flat-band field in the series is at the gate of the 12 nm film, $(Q_f+\rho t)/\varepsilon=0.26$ MV/cm. This is far below a rough breakdown field of 4 MV/cm, so breakdown does not limit the flat-band condition here.

The numerical output below lists the main inputs and results.

## Calculated quantities

```
relative permittivity, film: 20.0; SiO2: 3.9
bulk charge density: 2.00e+18 e/cm^3
interface sheet charge: 5.00e+11 e/cm^2
Si affinity: 4.05 eV; gap: 1.12 eV
Si doping: 1.0e+17 cm^-3; Nv: 3.0e+19 cm^-3
temperature: 300 K
Si work function: 5.0225 eV
true effective work function: 4.6000 eV
true intercept V0: -0.4225 V
linear coefficient -Qf/eps: -4.524 mV/nm
quadratic coefficient -rho/(2 eps): -0.9048 mV/nm^2
t = 4 nm: V_FB = -0.4551 V, residual = -7.24 mV
t = 6 nm: V_FB = -0.4823 V, residual = 3.62 mV
t = 8 nm: V_FB = -0.5166 V, residual = 7.24 mV
t = 10 nm: V_FB = -0.5583 V, residual = 3.62 mV
t = 12 nm: V_FB = -0.6071 V, residual = -7.24 mV
mean thickness: 8.00 nm; mu2: 8.00 nm^2
mu3: 0.00 nm^3; mu4: 108.80 nm^4
K, five films: 56.00 nm^2
fitted slope: -19.000 mV/nm
fitted intercept: -0.3719 V
intercept error, five films: 50.67 mV
intercept error, continuous range: 53.08 mV
apparent effective work function: 4.6507 eV
apparent sheet charge: 2.100e+12 e/cm^2
R squared of line: 0.9875
error, 7-9 nm films: 57.45 mV
error, 2-4 nm films: 7.69 mV
error, 10-20 nm films: 192.26 mV
assumed noise per V_FB: 5.0 mV
intercept noise, line: 6.71 mV
intercept noise, quadratic: 19.87 mV
total rms error, line: 51.11 mV
density where fits tie: 7.38e+17 e/cm^3
interlayer 0.7 nm, intercept change: -16.24 mV
neutral 1.0 nm at Si, intercept change: -0.90 mV
neutral at both sides, change: 0.00 mV
trap depth: 1.5 eV; mass: 0.2 m_e
attempt time: 1e-13 s; wait: 1 s
tunnelling reach: 5.3 nm
potential drop, thickest film: 184.6 mV
largest flat-band field: 0.262 MV/cm
rough breakdown field: 4 MV/cm
mean bulk charge spacing: 7.9 nm
lateral rms potential at mean t: 17.9 mV
estimated V_FB shift from it: 6.2 mV
thickness read 0.3 nm high: 5.70 mV
doping doubled, Si work function: +17.9 meV
10 K warmer, Si work function: -6.2 meV
hole degeneracy correction: 0.030 meV
```
